# Why contracted basis sets distort the isotropic coupling of nitrogen: verification in Python

```python
# Result under test: the isotropic hyperfine coupling of the N atom (quartet, UHF)
#   A = mu0 g_e mu_B g_N mu_N rho_s(0) / (3 S h),   rho_s = rho_alpha - rho_beta,
# is pure spin polarization of 1s and 2s.  With K contracted s functions it is
# zero for K = 2; for K = 3 one combination of 1s and 2s is locked to the same
# shape for both spins.  Uncontracting the s primitives removes the restriction.
# Densities in a0^-3, energies in hartree, couplings in MHz.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from pyscf import gto, scf

SPIN = 1.5
G_NUC = 0.4038                       # input: nuclear g factor of 14N
G_E = abs(sc.physical_constants['electron g factor'][0])
MU_B = sc.physical_constants['Bohr magneton'][0]
MU_N = sc.physical_constants['nuclear magneton'][0]
A0 = sc.physical_constants['Bohr radius'][0]
MHZ_PER_DENSITY = (sc.mu_0 * G_E * MU_B * G_NUC * MU_N
                   / (3 * SPIN * sc.h * A0**3) / 1e6)


def basis_set(name, free=(), lmax=1):
    """Shells up to lmax; those with l in `free` are split into primitives."""
    shells = [sh for sh in gto.basis.load(name, 'N') if sh[0] <= lmax]
    out = [sh for sh in shells if sh[0] not in free]
    for l in free:
        exps = {row[0] for sh in shells if sh[0] == l for row in sh[1:]}
        out += [[l, [e, 1.0]] for e in sorted(exps, reverse=True)]
    return out


def even_tempered(s_min, n_s, p_min, n_p, ratio):
    return ([[0, [s_min * ratio**k, 1.0]] for k in range(n_s)]
            + [[1, [p_min * ratio**k, 1.0]] for k in range(n_p)])


def atom(basis):
    return gto.M(atom='N 0 0 0', basis={'N': basis}, spin=3, verbose=0)


def solve(mol, method=scf.UHF):
    mf = method(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 200
    mf.kernel()
    assert mf.converged
    return mf


def ao_at_nucleus(mol):
    return mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]


def s_mask(mol):
    return np.array([lab[2][-1] == 's' for lab in mol.ao_labels(fmt=None)])


def contact(mf):
    """Spin density at the nucleus from the occupied orbitals."""
    v = ao_at_nucleus(mf.mol)
    return (np.sum((v @ mf.mo_coeff[0][:, :5])**2)
            - np.sum((v @ mf.mo_coeff[1][:, :2])**2))


def contact_from_empty(mf):
    v = ao_at_nucleus(mf.mol)
    return (np.sum((v @ mf.mo_coeff[1][:, 2:])**2)
            - np.sum((v @ mf.mo_coeff[0][:, 5:])**2))


def paired_orbitals(mf):
    """Principal angles between occupied alpha and beta s spaces (valence-like
    pair first), each pair's contact density, and the 1s weight of the last."""
    S = mf.get_ovlp()
    ca, cb = mf.mo_coeff[0][:, :2], mf.mo_coeff[1][:, :2]
    overlap = ca.T @ S @ cb
    outside = np.linalg.cholesky(S).T @ (cb - ca @ overlap)
    _, sines, vt = np.linalg.svd(outside, full_matrices=False)
    b = cb @ vt.T
    a = ca @ (overlap @ vt.T)
    a = a / np.sqrt(np.einsum('pi,pq,qi->i', a, S, a))
    v = ao_at_nucleus(mf.mol)
    return np.arcsin(sines), (v @ a)**2 - (v @ b)**2, vt[1, 0]**2


def first_order(mol):
    """Contact density from 1s and from 2s to first order in the 2p exchange,
    and the same total by finite-difference diagonalization."""
    ro = solve(mol, scf.ROHF)
    dm = np.asarray(ro.make_rdm1())
    vj, vk = ro.get_jk(mol, dm)
    m = s_mask(mol)
    blk = np.ix_(m, m)
    mean_fock = (ro.get_hcore() + vj[0] + vj[1] - 0.5 * (vk[0] + vk[1]))[blk]
    exchange = (vk[0] - vk[1])[blk]
    S = ro.get_ovlp()[blk]
    v = ao_at_nucleus(mol)[m]
    e, c = eigh(mean_fock, S)
    phi, k_mo = v @ c, c.T @ exchange @ c
    parts = [2 * phi[i] * np.sum(phi[2:] * k_mo[2:, i] / (e[2:] - e[i]))
             for i in (0, 1)]
    lam = 0.01
    dens = [np.sum((v @ eigh(mean_fock + sg * lam * exchange / 2, S)[1][:, :2])**2)
            for sg in (-1, 1)]
    slope = (dens[0] - dens[1]) / lam
    v_all = ao_at_nucleus(mol)
    restricted = v_all @ (dm[0] - dm[1]) @ v_all
    return np.array(parts), slope, restricted, e, ro


print(f"nuclear g factor of 14N (input): {G_NUC:.4f}")
print(f"A per unit spin density at nucleus: {MHZ_PER_DENSITY:.3f} MHz a0^3")

# --- UHF reference from two large even-tempered sets ----------------------------
# Both sets end at similar tight exponents; tighter s functions add about 0.03 MHz.
mol_big = atom(even_tempered(0.06, 21, 0.05, 11, 2.5))
big = solve(mol_big)
bigger = solve(atom(even_tempered(0.05, 25, 0.04, 13, 2.2)))
rho_big, rho_limit = contact(big), contact(bigger)
assert abs(rho_big - rho_limit) < 0.02 * abs(rho_limit)
A_limit = rho_limit * MHZ_PER_DENSITY
print(f"large set 21s11p: E = {big.e_tot:.6f} hartree, "
      f"rho_s(0) = {rho_big:.5f} a0^-3, A = {rho_big*MHZ_PER_DENSITY:.3f} MHz")
print(f"large set 25s13p: E = {bigger.e_tot:.6f} hartree, "
      f"rho_s(0) = {rho_limit:.5f} a0^-3, A = {A_limit:.3f} MHz")

# --- contact formula against Biot-Savart field of the computed spin density -----
x = np.linspace(np.log(1e-6), np.log(40.0), 6001)
r = np.exp(x)
points = np.column_stack([0 * r, 0 * r, r])
ao = mol_big.eval_gto('GTOval_sph_deriv1', points)
dm_spin = big.make_rdm1()[0] - big.make_rdm1()[1]
half = ao[0] @ dm_spin
rho_r = np.sum(half * ao[0], axis=1)
drho_r = 2 * np.sum(half * ao[3], axis=1)
n_unpaired = np.trapezoid(4*np.pi*r**3*rho_r, x) if hasattr(np, 'trapezoid') \
    else np.trapz(4*np.pi*r**3*rho_r, x)
assert abs(n_unpaired - 3) < 1e-4
t, w = np.polynomial.legendre.leggauss(40)
theta, w_theta = np.pi * (t + 1) / 2, np.pi * w / 2
step = x[1] - x[0]
f = -drho_r * r
radial = step * (np.sum(f) - 0.5 * (f[0] + f[-1]))
magnetization_drop = -G_E * MU_B / 2 * radial / A0**3
field = sc.mu_0 / 2 * magnetization_drop * np.sum(w_theta * np.sin(theta)**3)
A_field = -G_NUC * MU_N * field / (SPIN * sc.h) / 1e6
assert abs(A_field - rho_big * MHZ_PER_DENSITY) < 1e-3 * abs(A_field) + 1e-4
print(f"Biot-Savart field at nucleus (21s11p, M_S=3/2): {field:.4f} T, "
      f"giving A = {A_field:.3f} MHz")

# --- minimal basis: no empty s function, no coupling ----------------------------
minimal = solve(atom(basis_set('sto-3g')))
assert abs(contact(minimal)) < 1e-8
print(f"STO-3G: s functions = {s_mask(minimal.mol).sum()}, "
      f"|A| below 1e-6 MHz: {abs(contact(minimal))*MHZ_PER_DENSITY < 1e-6}")

# --- contracted against uncontracted --------------------------------------------
names = ['6-31g', '6-311g', 'cc-pvdz', 'cc-pvtz']
runs, A = {}, {}
for name in names:
    for label, free in (('contracted', ()), ('uncontracted', (0, 1))):
        mf = solve(atom(basis_set(name, free)))
        rho = contact(mf)
        assert abs(rho - contact_from_empty(mf)) < 1e-6
        runs[name, label], A[name, label] = mf, rho * MHZ_PER_DENSITY
        print(f"{name} {label}: {s_mask(mf.mol).sum()} s, E = {mf.e_tot:.6f} "
              f"hartree, rho_s(0) = {rho:.5f} a0^-3, "
              f"A = {A[name, label]:.3f} MHz")
worst = {lab: max(abs(A[n, lab] - A_limit) for n in names)
         for lab in ('contracted', 'uncontracted')}
print(f"largest deviation from UHF reference: contracted {worst['contracted']:.3f} "
      f"MHz, uncontracted {worst['uncontracted']:.3f} MHz")
assert worst['uncontracted'] < 0.5 * worst['contracted']

# five-component d functions play no part in this spherical state; a Cartesian
# d shell would add an s-type function and change the coupling
with_d = solve(atom(basis_set('cc-pvdz', (0, 1), lmax=2)))
assert abs(contact(with_d) - contact(runs['cc-pvdz', 'uncontracted'])) < 1e-5

# --- the locked pair ------------------------------------------------------------
for name in ('6-31g', 'cc-pvdz'):
    for label in ('contracted', 'uncontracted'):
        mf = runs[name, label]
        angles, shares, weight = paired_orbitals(mf)
        assert abs(shares.sum() - contact(mf)) < 1e-6
        if label == 'contracted':
            assert s_mask(mf.mol).sum() == 3
            assert angles[1] < 1e-8 < 1e-4 < angles[0]
        else:
            assert angles[1] > 1e-5
        print(f"{name} {label} pair angles: valence-like {angles[0]*1e3:.3f}, "
              f"core-like {angles[1]*1e3:.4f} mrad; 1s weight of core-like "
              f"{weight:.5f}")
        print(f"   A from valence-like pair {shares[0]*MHZ_PER_DENSITY:.3f}, "
              f"core-like pair {shares[1]*MHZ_PER_DENSITY:.3f} MHz")

# --- first-order response of core and valence -----------------------------------
cases = [('6-31g contracted', runs['6-31g', 'contracted'].mol),
         ('cc-pvdz contracted', runs['cc-pvdz', 'contracted'].mol),
         ('cc-pvdz uncontracted', runs['cc-pvdz', 'uncontracted'].mol),
         ('large 21s11p', mol_big)]
for label, mol in cases:
    parts, slope, restricted, levels, ro = first_order(mol)
    assert abs(restricted) < 1e-8
    assert abs(parts.sum() - slope) < 1e-3 * np.abs(parts).max() + 1e-6
    p = parts * MHZ_PER_DENSITY
    print(f"first order, {label}: 1s {p[0]:.3f}, 2s {p[1]:.3f}, "
          f"sum {p.sum():.3f} MHz; lowest empty s at {levels[2]:.3f} hartree")
core_first_order = parts[0]          # from the large set, the last case

# --- uncontract only s, or only p -----------------------------------------------
miss_s = miss_p = miss_none = 0.0
for name in ('6-31g', 'cc-pvdz'):
    only_s = contact(solve(atom(basis_set(name, (0,))))) * MHZ_PER_DENSITY
    only_p = contact(solve(atom(basis_set(name, (1,))))) * MHZ_PER_DENSITY
    full = A[name, 'uncontracted']
    miss_s += abs(only_s - full)
    miss_p += abs(only_p - full)
    miss_none += abs(A[name, 'contracted'] - full)
    print(f"{name}: only s uncontracted A = {only_s:.3f} MHz, "
          f"only p uncontracted A = {only_p:.3f} MHz")
assert miss_s < 0.5 * miss_none and miss_s < 0.5 * miss_p

# --- large basis with 1s pinned to one shape for both spins ---------------------
# The shift belongs to this choice of 1s: rotating the pinned orbital by 0.02 rad
# into 2s changes it by 5 to 6 MHz.
S_big = big.get_ovlp()
core = S_big @ ro.mo_coeff[:, 0]     # restricted 1s of the large set
pinned_h = big.get_hcore() - 1e4 * np.outer(core, core)
pinned = scf.UHF(mol_big)
pinned.get_hcore = lambda *args: pinned_h
pinned.conv_tol, pinned.conv_tol_grad, pinned.max_cycle = 1e-7, 1e-5, 200
pinned.kernel(dm0=big.make_rdm1())
assert pinned.converged
assert paired_orbitals(pinned)[0][1] < 0.05 * paired_orbitals(big)[0][1]
energy_cost = scf.UHF(mol_big).energy_tot(pinned.make_rdm1()) - big.e_tot
breathing = rho_big - contact(pinned)
assert 0 < energy_cost < 5e-3
assert abs(breathing) > 0.1 * abs(rho_big)
assert breathing * core_first_order > 0
print(f"large set, 1s pinned: A = {contact(pinned)*MHZ_PER_DENSITY:.3f} MHz; "
      f"core breathing adds {breathing*MHZ_PER_DENSITY:.3f} MHz")
print(f"energy cost of pinning 1s: {energy_cost*1e3:.4f} millihartree")

print("all good")
```

Output:

```
nuclear g factor of 14N (input): 0.4038
A per unit spin density at nucleus: 107.712 MHz a0^3
large set 21s11p: E = -54.404460 hartree, rho_s(0) = 0.18715 a0^-3, A = 20.158 MHz
large set 25s13p: E = -54.404543 hartree, rho_s(0) = 0.18720 a0^-3, A = 20.164 MHz
Biot-Savart field at nucleus (21s11p, M_S=3/2): -9.8236 T, giving A = 20.158 MHz
STO-3G: s functions = 2, |A| below 1e-6 MHz: True
6-31g contracted: 3 s, E = -54.385008 hartree, rho_s(0) = 0.30597 a0^-3, A = 32.956 MHz
6-31g uncontracted: 10 s, E = -54.386935 hartree, rho_s(0) = 0.14610 a0^-3, A = 15.737 MHz
6-311g contracted: 4 s, E = -54.397980 hartree, rho_s(0) = 0.17774 a0^-3, A = 19.145 MHz
6-311g uncontracted: 11 s, E = -54.398256 hartree, rho_s(0) = 0.15901 a0^-3, A = 17.127 MHz
cc-pvdz contracted: 3 s, E = -54.391115 hartree, rho_s(0) = 0.27837 a0^-3, A = 29.984 MHz
cc-pvdz uncontracted: 9 s, E = -54.391307 hartree, rho_s(0) = 0.13552 a0^-3, A = 14.598 MHz
cc-pvtz contracted: 4 s, E = -54.400686 hartree, rho_s(0) = -0.03327 a0^-3, A = -3.584 MHz
cc-pvtz uncontracted: 10 s, E = -54.400805 hartree, rho_s(0) = 0.16349 a0^-3, A = 17.610 MHz
largest deviation from UHF reference: contracted 23.747 MHz, uncontracted 5.566 MHz
6-31g contracted pair angles: valence-like 67.833, core-like 0.0000 mrad; 1s weight of core-like 0.99816
   A from valence-like pair 32.956, core-like pair 0.000 MHz
6-31g uncontracted pair angles: valence-like 72.042, core-like 2.5476 mrad; 1s weight of core-like 0.99835
   A from valence-like pair 50.882, core-like pair -35.144 MHz
cc-pvdz contracted pair angles: valence-like 63.530, core-like 0.0000 mrad; 1s weight of core-like 0.99784
   A from valence-like pair 29.984, core-like pair 0.000 MHz
cc-pvdz uncontracted pair angles: valence-like 66.755, core-like 2.2639 mrad; 1s weight of core-like 0.99794
   A from valence-like pair 49.160, core-like pair -34.562 MHz
first order, 6-31g contracted: 1s -8.459, 2s 27.032, sum 18.573 MHz; lowest empty s at 0.988 hartree
first order, cc-pvdz contracted: 1s -8.413, 2s 25.270, sum 16.857 MHz; lowest empty s at 1.048 hartree
first order, cc-pvdz uncontracted: 1s -45.958, 2s 38.166, sum -7.792 MHz; lowest empty s at 0.976 hartree
first order, large 21s11p: 1s -48.193, 2s 40.445, sum -7.747 MHz; lowest empty s at 0.118 hartree
6-31g: only s uncontracted A = 15.945 MHz, only p uncontracted A = 32.895 MHz
cc-pvdz: only s uncontracted A = 14.532 MHz, only p uncontracted A = 30.003 MHz
large set, 1s pinned: A = 70.845 MHz; core breathing adds -50.687 MHz
energy cost of pinning 1s: 0.1408 millihartree
all good
```
